# Wigner's tunnelling correction for hydrogen hopping from an inverted parabola, part 2

A particle of mass \(m\) hops between sites over a barrier of height \(V_0\). How much does quantum mechanics change its classical rate, and how far does the leading correction carry? Particles approach with the equilibrium distribution at temperature \(T_{\rm K}\), and one that has crossed does not turn back. Energies are in eV, lengths in nm and temperatures in K.

The example is a proton or deuteron in \(V(x)=V_0\cos^2(\pi x/L)\), with \(V_0=0.80\) eV and \(L=0.25\) nm. The sites lie at \(x=\pm L/2\), where \(V=0\), and the top lies at \(x=0\).

Near its top a smooth barrier is the inverted parabola \(V_0-\tfrac12m\omega^2x^2\). Write \(\beta=1/kT_{\rm K}\), \(u=\beta\hbar\omega\) and \(\varepsilon=E-V_0=\eta\hbar\omega\), where \(E\) is the particle's energy. The parabola transmits the fraction

\[
T=\frac{1}{1+e^{-2\pi\eta}} .
\]

Far below the top, \(T\to e^{-2\pi|\varepsilon|/(\hbar\omega)}\), in agreement with the semiclassical exponent, which for the parabola is

\[
\frac2\hbar\int\sqrt{2m|\varepsilon|-m^2\omega^2x^2}\,dx=\frac{2\pi|\varepsilon|}{\hbar\omega},
\]

taken between the turning points.

Let \(Q\) be the partition function of the site. The classical rate is

\[
k_{\rm cl}=\frac{e^{-\beta V_0}}{2\pi\hbar\beta Q},
\]

with \(Q\) classical. For a harmonic site of frequency \(\omega_w\), \(Q_{\rm cl}=1/(\beta\hbar\omega_w)\) and \(k_{\rm cl}=(\omega_w/2\pi)e^{-\beta V_0}\). The quantum rate \(k\) also contains \(1/Q\). At fixed \(Q\), the ratio of quantum to classical rate is

\[
\kappa=\beta\int_{-\infty}^{\infty}T(\varepsilon)\,e^{-\beta\varepsilon}\,d\varepsilon ,
\]

where the lower limit replaces the true floor \(\varepsilon=-V_0\). For \(u<2\pi\), \(\kappa\) is the average of \(e^{-u\eta}\) over the even density \(dT/d\eta\). To leading order this gives Wigner's factor, \(\kappa=1+u^2/24\).

At 700 K, \(u=1.6975\) for the proton and 1.2006 for the deuteron, so Wigner's term raises their rates by 12.0 % and 6.0 %. At fixed potential the term goes as \(1/m\).

### From the leading term to the whole parabola

The average can be done in closed form. Take \(y=T\) as the variable. Since \(y/(1-y)=e^{2\pi\eta}\), the exponential is \(e^{-u\eta}=[(1-y)/y]^s\) with \(s=u/(2\pi)\), and

\[
\kappa=\int_0^1(1-y)^s\,y^{-s}\,dy=\frac{\Gamma(1+s)\Gamma(1-s)}{\Gamma(2)}=\frac{\pi s}{\sin\pi s}=\frac{u/2}{\sin(u/2)} .
\]

The integral is a beta function. The next step uses \(\Gamma(1+s)=s\Gamma(s)\) and the reflection formula. Convergence at \(y=0\) requires \(s<1\), which is the earlier condition \(u<2\pi\).

The small-\(u\) limit must return the leading term. With \(z=u/2\), \(\sin z/z=1-z^2/6+z^4/120-\dots\), and its reciprocal is

\[
\frac{z}{\sin z}=1+\frac{z^2}{6}+\Big(\frac1{36}-\frac1{120}\Big)z^4+\dots
=1+\frac{u^2}{24}+\frac{7u^4}{5760}+\dots
\]

Each coefficient is an even moment of a positive density divided by a factorial, so each is positive. Wigner's factor therefore lies below the full parabolic average for every \(u\) between 0 and \(2\pi\).

For the proton the comparison is:

| \(T_{\rm K}\) (K) | \(u\) | Wigner | parabola | cosine hump |
|---|---|---|---|---|
| 700 | 1.70 | 1.120 | 1.131 | 1.135 |
| 400 | 2.97 | 1.368 | 1.491 | 1.493 |
| 300 | 3.96 | 1.654 | 2.159 | 2.134 |

At 700 K the quartic term adds 0.010 and nearly closes the gap between Wigner's factor and the parabola. Relative to the parabola, Wigner's factor is 1 % low at 700 K, 8 % low at 400 K and 23 % low at 300 K. The error reaches 5 % at \(u=2.60\), which is 457 K for this proton. The same \(u\) belongs to a lower temperature for the deuteron, in proportion to \(\hbar\omega\): \(457\times0.07242/0.10240=323\) K.

At \(u=2\pi\), or 189 K for the proton, the parabolic average diverges. The Boltzmann factor then grows towards low energy as fast as the transmission falls. A real rate does not diverge, because a real barrier has a bottom. What fails is the description of the barrier by its top alone.

### From the parabola to a finite hump

The cosine barrier has the expansion

\[
V_0\cos^2\frac{\pi x}{L}=V_0-\frac{V_0\pi^2x^2}{L^2}+\frac{V_0\pi^4x^4}{3L^4}-\dots
\]

Matching the quadratic term to \(\tfrac12m\omega^2x^2\) gives

\[
\omega=\frac{\pi}{L}\sqrt{\frac{2V_0}{m}} .
\]

For the proton \(\omega=1.556\times10^{14}\ {\rm s^{-1}}\) and \(\hbar\omega=0.1024\) eV. At 700 K, \(kT_{\rm K}=0.0603\) eV, so \(u=0.1024/0.0603=1.70\), as used above.

Two things change when the parabola is replaced by a finite hump. First, the energy integral has a floor at \(\varepsilon=-V_0\). Since \(T<e^{2\pi\eta}\), the part of the parabolic average below that floor is less than

\[
u\int_{-\infty}^{-V_0/\hbar\omega}e^{(2\pi-u)\eta}\,d\eta=\frac{u}{2\pi-u}\,e^{-(2\pi-u)V_0/(\hbar\omega)} .
\]

With \(V_0/(\hbar\omega)=7.81\) the bound is about \(2\times10^{-8}\) at 300 K, and it is smaller at the two higher temperatures. The floor does not matter here.

Second, the sides of the hump are not parabolic. The last column of the table measures this. It comes from numerical scattering through one cosine hump between flat regions at the level of the sites, averaged over energy in the same way. The hump result lies 0.4 % above the parabola at 700 K, 0.1 % above at 400 K and 1.2 % below at 300 K.

The deficit at 300 K has the sign that a semiclassical argument suggests. Since \(\sin^2z\le z^2\), the cosine hump is nowhere lower than its parabola. At a given energy below the top it is therefore thicker, and the semiclassical exponent is larger. Cooling gives more weight to these lower energies. This is only part of the account. Taken alone, as a uniform semiclassical transmission \(1/(1+e^{2\theta})\) with \(2\theta\) the exponent of the hump, it gives a deficit at all three temperatures: 0.3 % at 700 K, 1.1 % at 400 K and 2.7 % at 300 K. The exact transmission of the hump is about 1 % above the parabola's near the top, and it falls below only deeper than about half a quantum, by 7 % at \(\eta=-1\) and 34 % at \(\eta=-2\). The differences in the table are the net of these two opposing effects. The excess near the top, which wins at 700 K and 400 K, comes from quantum corrections that are not derived here.

The hump also shows what "leading" means for a general barrier. At fixed shape, the coefficient of \(\hbar^2\) in \(\kappa\) is \(\beta^2\omega^2/24\) times a function of the remaining dimensionless ratio \(kT_{\rm K}/V_0\). The parabola supplies the value of that function for a barrier high compared with \(kT_{\rm K}\). Here \(kT_{\rm K}/V_0=0.0603/0.80=0.075\) at 700 K.

### From the barrier factor to the hopping rate

So far \(Q\) has been held fixed. In a hop the particle starts from a bound site, and quantum mechanics changes \(Q\) as well. For a harmonic site of frequency \(\omega_w\), with \(u_w=\beta\hbar\omega_w\), the sum over levels is geometric:

\[
Q=\sum_{n\ge0}e^{-u_w(n+1/2)}=\frac{e^{-u_w/2}}{1-e^{-u_w}}=\frac{1}{2\sinh(u_w/2)} .
\]

The classical value is \(1/u_w\). Because the rate contains \(1/Q\), it is multiplied by

\[
S(u_w)=\frac{\sinh(u_w/2)}{u_w/2}=1+\frac{u_w^2}{24}+\dots
\]

This has the same form, sign and order as Wigner's term. Its origin is different. Written as \(S=e^{u_w/2}\,(1-e^{-u_w})/u_w\), it is a gain from the zero-point energy of the lowest level, times a loss because the sum over discrete levels, counted from the lowest, exceeds the classical \(1/u_w\). The linear terms cancel, and \(u_w^2/24\) remains. In the cosine potential the site and the top have equal curvature in magnitude, so \(\omega_w=\omega\), and for a barrier high compared with \(kT_{\rm K}\) the leading correction to the one-dimensional rate is \(u^2/12\), twice Wigner's term. At 700 K the anharmonic shape changes the barrier and site terms to 1.04 and 0.92 times \(u^2/24\), a sum of 1.96. A rate built from a classical attempt frequency and Wigner's factor thus contains about half of the leading correction in this model.

The site factor was also found without the harmonic approximation, from the levels of the periodic potential at zero crystal momentum and the classical phase-space integral over one period. It is 1.113 at 700 K and 1.747 at 300 K. With the hump factors of the table, the ratio of the quantum rate to the classical one is

\[
1.135\times1.113=1.26\ \ (700\ {\rm K}),\qquad2.134\times1.747=3.73\ \ (300\ {\rm K}) .
\]

This product treats the flux that strikes the barrier as continuous in energy. In a site with sharp levels, that requires the surroundings to broaden the levels or to exchange energy with the particle readily.

Vibrations across the path enter too. Suppose that at the saddle such a mode is harmonic and separable from the hop. Each of its levels adds its energy to the threshold, so the summed flux acquires the partition function of the mode at the saddle, while \(Q\) contains that of the mode at the site. With \(u_s\) and \(u_t\) for site and saddle, the quantum rate relative to the classical one gains the factor \(S(u_s)/S(u_t)\). To second order the whole ratio is

\[
\frac{k}{k_{\rm cl}}=1+\frac1{24}\Big[u^2+u_w^2+\sum(u_s^2-u_t^2)\Big]+\dots
\]

If a cross mode is equally stiff at site and saddle, it drops out, as it should.

A stiff mode can outweigh the other quantum corrections. Let its quantum soften from 0.45 eV at the site to 0.35 eV at the saddle; these are assumed values. At 700 K, \(u_s=7.5\) and \(u_t=5.8\), too large for the expansion, so \(S\) is used in full. The factor is 1.79 for the proton. For large arguments the ratio tends to \((u_t/u_s)\,e^{(u_s-u_t)/2}=0.778\times2.291=1.78\). The exponential comes from the loss of 0.05 eV of zero-point energy, and the first factor removes the gain that softening already gives the classical rate. Against this, Wigner's 12 % is a minor term.

### Rates, isotope ratios and the Arrhenius slope

With the site treated as harmonic, the classical rate over one barrier at 700 K is \((\omega/2\pi)e^{-\beta V_0}=4.3\times10^7\ {\rm s^{-1}}\) for the proton. Wigner's factor raises it to \(4.8\times10^7\ {\rm s^{-1}}\).

The ratio of proton to deuteron rates is built up in the same order. Classically it is the ratio of attempt frequencies, 1.414. The Wigner factors contribute \(1.1201/1.0601=1.057\), which brings it to 1.494. The harmonic site factors contribute 1.060 and bring it to 1.58. The assumed cross mode has the factor 1.786 for the proton and 1.414 for the deuteron, a ratio of 1.26, and the total becomes 2.0. In the limit of high temperature all the quantum factors tend to one and the classical ratio returns. A measured ratio above 1.41 is therefore not by itself evidence of tunnelling: in this model the site factor and the assumed cross mode give 1.89 without any barrier factor.

Wigner's factor also changes the slope of an Arrhenius plot. With a classical harmonic site the prefactor is independent of temperature, and the apparent activation energy is

\[
E_a=-\frac{d\ln k}{d\beta}=V_0-\frac{d\ln\kappa}{d\beta}=V_0-\frac{kT_{\rm K}\,u^2/12}{1+u^2/24} .
\]

At 700 K the reduction is \(0.0603\times0.240/1.120=0.013\) eV. The full parabolic factor gives \(kT_{\rm K}\,[1-(u/2)\cot(u/2)]=0.015\) eV, so Wigner's factor is about 15 % low in this reduction, although it is only 1 % low in the rate. The reduction vanishes at high temperature, where \(u^2kT_{\rm K}\propto1/T_{\rm K}\).

### Beside a real oxide

The barrier is a rough, round value for a proton that moves between bridging oxygens in SiO\(_2\), and the period is close to the distance between neighbouring oxygens. The proton's own path can be much shorter, because it sits about 0.1 nm from the oxygen that holds it. At fixed barrier height \(u\) goes as \(1/L\), so a path of 0.10 nm would give \(u=4.2\) at 700 K, beyond the range of Wigner's factor. The numbers here illustrate the method and do not predict the rate in an oxide. Neutral atomic hydrogen crosses lower barriers and is not described by these numbers. The 0.45 eV quantum is roughly that of an O–H stretch, but its softening to 0.35 eV is a guess. In a transfer between two oxygens the stretch partly becomes the hop itself, so the separation into hop and cross mode is not clean. Real oxides also break the assumption of a single barrier. The glass is disordered, and a shift of 0.05 eV in one barrier changes its classical rate at 700 K by \(e^{0.05/0.0603}=2.3\), far more than Wigner's 12 %. The neighbouring oxygens also move during the hop. If the potential is taken as the energy with the oxygens relaxed at each position of the proton, their motion makes the effective mass larger than the proton's. If it were doubled on the same energy profile, the correction would fall to the deuteron's 6 %. In a device there is a field as well. At 1 MV/cm, without any local-field enhancement, the barrier for a hop along the field falls by 0.0125 eV, and at 400 K the rate rises by a factor of 1.44, close to the parabolic tunnelling factor of 1.49. Friction, which would return some particles after they cross, has not been sized.

For this model the practical condition is \(u\) below about 2.6, if an error of 5 % relative to the full parabola is acceptable. Above that, \((u/2)/\sin(u/2)\) costs no more effort and stays within about 1 % of the cosine hump down to 300 K, where \(u=3.96\); at 250 K it is already 5 % high. These margins belong to \(V_0/(\hbar\omega)=7.8\). For the 0.10 nm path, where this ratio is 3.1, the parabola is 2.6 % high at \(u=3.96\) and 4.6 % high at \(u=4.2\). As \(u\) approaches \(2\pi\), the transmission of the actual barrier is needed. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Inverted parabola: eps/(hbar omega), T integrated, T formula
   -1.5  0.000081  0.000081
   -1.0  0.001864  0.001864
   -0.5  0.041425  0.041424
    0.0  0.499994  0.500000
    0.5  0.958577  0.958576
    1.0  0.998136  0.998136
variance of dT/d eps, units (hbar omega)^2: 0.083333
fourth moment of dT/d eps, units (hbar omega)^4: 0.029167
barrier V0: 0.80 eV
period L: 0.25 nm
omega, proton: 1.5557e+14 1/s
hbar omega, proton: 0.10240 eV
hbar omega, deuteron: 0.07242 eV
V0/(hbar omega), proton: 7.813
Proton: T in K, u, Wigner, parabola, cosine hump, site factor
  300  3.9609  1.6537  2.1591  2.1339  1.7473
  400  2.9707  1.3677  1.4908  1.4928  1.3841
  700  1.6975  1.1201  1.1310  1.1350  1.1132
u where Wigner is 5% low: 2.600
temperature where Wigner is 5% low: 457 K
temperature where parabola average diverges: 189 K
Values at 700 K:
  kT: 0.06032 eV
  u^2/24, proton: 0.1201
  7u^4/5760, proton: 0.0101
  u, deuteron: 1.2006
  Wigner factor, deuteron: 1.0601
  classical hop rate over one barrier, proton: 4.305e+07 1/s
  same rate times Wigner factor: 4.822e+07 1/s
  H/D ratio, classical: 1.4139
  H/D ratio of Wigner factors: 1.0566
  H/D ratio, classical times Wigner: 1.4939
  H/D ratio of harmonic site factors: 1.0597
  H/D ratio with site: 1.5830
  cross mode, site and saddle: 0.45, 0.35 eV
  cross-mode rate factor, proton: 1.786
  cross-mode rate factor, deuteron: 1.414
field: 1.0 MV/cm
barrier lowering by field: 0.01246 eV
rate factor from field at 400 K: 1.435
```
